# Transverse and longitudinal currents on a grid: projector, Nyquist modes and images: a program that tests the result

```python
"""
Splitting a current density j on a periodic grid into j_L + j_T.
Result under test: j_L(k) = k (k.j(k)) / k^2 for k != 0, with Nyquist
components of k set to zero. For a localized current in a cubic cell,
giving 1/3 of the k = 0 current to j_L leaves an image error O(L^-5)
at a fixed distance from the current as L grows. The kernel
k k (1 - cos(k R)) / k^2 removes the image error at points that lie
within R of the whole current and farther than R from all its images.
Symbols: M = integral of j, L = cell side, V = cell volume, R = cutoff
radius, omega = trap frequency. Hartree atomic units, number current.
"""
import numpy as np
from scipy.special import erf, zeta


def make_grid(counts, lengths):
    lines = [(np.arange(n) - n // 2) * length / n
             for n, length in zip(counts, lengths)]
    return np.stack(np.meshgrid(*lines, indexing="ij"))


def longitudinal(current, lengths, share=0.0, mask=True, cutoff=None):
    """Complex inverse transform, so that symmetry faults stay visible."""
    lines = []
    for n, length in zip(current.shape[1:], lengths):
        line = 2 * np.pi * np.fft.fftfreq(n, length / n)
        if mask and n % 2 == 0:
            line[n // 2] = 0.0
        lines.append(line)
    k = np.stack(np.meshgrid(*lines, indexing="ij"))
    k2 = np.sum(k**2, axis=0)
    scale = 1 / np.where(k2 > 0, k2, 1.0)
    if cutoff is not None:
        scale = scale * (1 - np.cos(np.sqrt(k2) * cutoff))
    transform = np.fft.fftn(current, axes=(1, 2, 3))
    result = k * (np.sum(k * transform, axis=0) * scale)
    result[:, 0, 0, 0] = share * transform[:, 0, 0, 0]
    return np.fft.ifftn(result, axes=(1, 2, 3))


def relative_position(points, centre):
    shape = (3,) + (1,) * (points.ndim - 1)
    return points - np.asarray(centre, float).reshape(shape)


def gaussian_current(points, moment, exponent, centre=(0, 0, 0)):
    rel = relative_position(points, centre)
    weight = (exponent / np.pi)**1.5 * np.exp(-exponent * np.sum(rel**2, axis=0))
    return np.multiply.outer(np.asarray(moment, float), weight)


def free_longitudinal(points, moment, exponent, centre=(0, 0, 0)):
    """Closed form in infinite space for a spherical Gaussian current."""
    rel = relative_position(points, centre)
    r = np.sqrt(np.sum(rel**2, axis=0))
    safe = np.where(r < 1e-2, 1.0, r)
    peak = (exponent / np.pi)**1.5
    weight = peak * np.exp(-exponent * r**2)
    s = np.sqrt(exponent) * safe
    enclosed = erf(s) - 2 * s / np.sqrt(np.pi) * np.exp(-s**2)
    a = np.where(r < 1e-2, peak * (1 / 3 - exponent * r**2 / 5),
                 enclosed / (4 * np.pi * safe**3))
    moment = np.asarray(moment, float)
    along = np.tensordot(moment, rel, axes=(0, 0)) / safe**2
    return np.multiply.outer(moment, a) + rel * along * (weight - 3 * a)


def derivative_matrix(n, length):
    """Real-space derivative of the minimal trigonometric interpolant."""
    d = np.arange(n)[:, None] - np.arange(n)[None, :]
    angle = np.where(d == 0, 1.0, np.pi * d / n)
    shape = 1 / np.tan(angle) if n % 2 == 0 else 1 / np.sin(angle)
    return np.where(d == 0, 0.0, np.pi / length * (-1.0)**np.abs(d) * shape)


def differentiate(field, axis, length):
    matrix = derivative_matrix(field.shape[axis], length)
    return np.moveaxis(np.tensordot(matrix, field, axes=(1, axis)), 0, axis)


def divergence(field, length):
    return sum(differentiate(field[i], i, length) for i in range(3))


def curl(field, length):
    return np.stack([differentiate(field[(i + 2) % 3], (i + 1) % 3, length)
                     - differentiate(field[(i + 1) % 3], (i + 2) % 3, length)
                     for i in range(3)])


def rms(values):
    return np.sqrt(np.mean(np.abs(values)**2))


# The trap current from its wavefunction, and the continuity equation.
omega = 1.0
M = np.sqrt(omega / 2)
moment_z = np.array([0.0, 0.0, M])
spacing = 0.3
L = 18.0
points = make_grid((60,) * 3, (L,) * 3)
r = np.sqrt(np.sum(points**2, axis=0))
phi0 = (omega / np.pi)**0.75 * np.exp(-omega * r**2 / 2)
phiz = np.sqrt(2 * omega) * points[2] * phi0


def trap_state(time):
    return (phi0 + 1j * phiz * np.exp(-1j * omega * time)) / np.sqrt(2)


psi = trap_state(0.0)
orbital_current = np.stack([np.imag(np.conj(psi) * differentiate(psi, i, L))
                            for i in range(3)])
trap_current = gaussian_current(points, moment_z, omega)
current_error = np.max(np.abs(orbital_current - trap_current))
assert current_error < 1e-9
measured_M = np.sum(orbital_current[2]) * spacing**3
assert abs(measured_M - M) < 1e-9
dt = 1e-3
density_rate = (np.abs(trap_state(dt))**2 - np.abs(trap_state(-dt))**2) / (2 * dt)
trap_long = longitudinal(orbital_current, (L,) * 3).real
continuity_error = np.max(np.abs(divergence(trap_long, L) + density_rate))
assert continuity_error < 1e-6  # time difference error is of order dt^2
print(f"trap frequency omega = {omega:.3f} hartree")
print(f"total current M from wavefunction = {measured_M:.6f} a.u.")
print(f"grid spacing = {spacing:.3f} bohr")
print(f"largest continuity residual = {continuity_error:.2e} a.u.")

# Closed free-space form against the continuous Fourier integral.
x, wx = np.polynomial.legendre.leggauss(240)
kk, wk = 8 * (x + 1), 8 * wx
probe = 3.0
phase = np.cos(np.outer(kk, x) * probe)
radial = wk * kk**2 * np.exp(-kk**2 / (4 * omega)) / (4 * np.pi**2)
integral_parallel = M * radial @ phase @ (wx * x**2)
integral_perpendicular = M * radial @ phase @ (wx * (1 - x**2) / 2)
probe_point = np.array([0.0, 0.0, probe])
free_probe = free_longitudinal(probe_point, moment_z, omega)[2]
free_side = free_longitudinal(probe_point, [M, 0, 0], omega)[0]
assert abs(free_probe - integral_parallel) < 1e-10
assert abs(free_side - integral_perpendicular) < 1e-10
far = np.array([0.0, 0.0, 5.0])
far_parallel = (gaussian_current(far, moment_z, omega)
                - free_longitudinal(far, moment_z, omega))[2]
far_side = (gaussian_current(far, [M, 0, 0], omega)
            - free_longitudinal(far, [M, 0, 0], omega))[0]
assert abs(far_parallel / (2 * M / (4 * np.pi * 5**3)) - 1) < 1e-6
assert abs(far_side / (-M / (4 * np.pi * 5**3)) - 1) < 1e-6
origin = np.zeros(3)
j_origin = gaussian_current(origin, moment_z, omega)[2]
free_origin = free_longitudinal(origin, moment_z, omega)[2]
free_trans_probe = gaussian_current(probe_point, moment_z, omega)[2] - free_probe
print(f"j_z at centre = {j_origin:.6f} a.u.")
print(f"free-space j_L,z at centre = {free_origin:.6f} a.u.")
print(f"free-space j_T,z at z = {probe:.1f} bohr = {free_trans_probe:.6e} a.u.")
print(f"free-space j_T,z at z = 5.0 bohr, M along z = {far_parallel:.6e} a.u.")
print(f"free-space j_T,x at z = 5.0 bohr, M along x = {far_side:.6e} a.u.")

# Random real fields: Nyquist rule, projector properties, null modes.
rng = np.random.default_rng(4)
for n in (8, 9):
    field = rng.normal(size=(3, n, n, n))
    side = (5.0,) * 3
    raw = longitudinal(field, side)
    part = raw.real
    rest = field - part
    assert np.max(np.abs(raw.imag)) < 1e-12
    assert rms(longitudinal(part, side) - part) < 1e-12
    assert abs(np.sum(part * rest)) / np.sum(field**2) < 1e-12
    assert rms(divergence(rest, 5.0)) < 1e-11
    assert rms(curl(part, 5.0)) < 1e-11
    naive = longitudinal(field, side, mask=False)
    defect = rms(longitudinal(naive.real, side, mask=False).real - naive.real)
    if n == 8:
        assert rms(naive.imag) > 1e-2 and defect > 1e-2
        print(f"N = 8 random field: untreated imaginary rms = {rms(naive.imag):.4f}")
        print(f"N = 8 random field: untreated repeat defect = {defect:.4f}")
        print(f"N = 8 random field: treated imaginary rms = {rms(raw.imag):.1e}")
    else:
        assert rms(naive.imag) < 1e-12 and defect < 1e-12
for n, expected in ((4, 8), (5, 1)):
    D, one = derivative_matrix(n, 5.0), np.eye(n)
    gradient = np.vstack([np.kron(np.kron(D, one), one),
                          np.kron(np.kron(one, D), one),
                          np.kron(np.kron(one, one), D)])
    null_count = n**3 - np.linalg.matrix_rank(gradient, tol=1e-9)
    assert null_count == expected
    print(f"N = {n}: scalar modes with zero discrete gradient = {null_count}")

# Image error of the trap current in cubic cells.
line = np.arange(-40, 41)
nx, ny, nz = np.meshgrid(line, line, line, indexing="ij")
n2 = (nx**2 + ny**2 + nz**2).astype(float)
keep = (n2 > 0) & (n2 <= 40**2)
cos2 = nz[keep]**2 / n2[keep]
S = np.sum((35 * cos2**2 - 30 * cos2 + 3) / 8 / n2[keep]**2.5)
print(f"cubic lattice sum S = {S:.4f}")

sources = [((0.5, 0.2, 0.7), 1.0, (0.6, 0.0, -0.3)),
           ((-0.1, 0.6, 0.3), 0.8, (-0.3, 0.6, 0.3))]
sizes = (12.0, 18.0, 24.0)
axis_errors, plain_rms, corrected_rms = [], [], []
for L in sizes:
    n = round(L / spacing)
    half = n // 2
    step = round(probe / spacing)
    points = make_grid((n,) * 3, (L,) * 3)
    current = gaussian_current(points, moment_z, omega)
    plain = longitudinal(current, (L,) * 3).real
    corrected = longitudinal(current, (L,) * 3, share=1 / 3).real
    centre_error = free_origin - plain[2, half, half, half]
    centre_left = free_origin - corrected[2, half, half, half]
    shift = M / (3 * L**3)
    assert abs(centre_error / shift - 1) < 1e-4
    error_plain = free_probe - plain[2, half, half, half + step]
    error = free_probe - corrected[2, half, half, half + step]
    predicted = 3 * S * M * probe**2 / (np.pi * L**5)
    axis_errors.append(error)
    print(f"L = {L:.0f} bohr: j_T error at centre, k=0 to j_T = {centre_error:.4e} a.u.")
    print(f"  M/(3V) = {shift:.4e}; centre error after 1/3 share = {centre_left:.1e} a.u.")
    print(f"  error at z = {probe:.1f} bohr: k=0 to j_T {error_plain:.4e} a.u.")
    print(f"  same, 1/3 share {error:.4e}; predicted {predicted:.4e} a.u.")
    if L == sizes[0]:
        face = np.array([0.0, 0.0, L / 2])
        free_face = (gaussian_current(face, moment_z, omega)
                     - free_longitudinal(face, moment_z, omega))[2]
        face_plain = (current - plain)[2, half, half, 0]
        face_corrected = (current - corrected)[2, half, half, 0]
        assert abs(face_corrected / free_face - 1) > 0.2
        print(f"  cell face: free j_T,z = {free_face:.4e} a.u.")
        print(f"  cell face: k=0 to j_T {face_plain:.4e}; 1/3 share {face_corrected:.4e} a.u.")
        fine_long = plain
    if L == sizes[-1]:
        assert abs(error / predicted - 1) < 0.02
    general = sum(gaussian_current(points, *source) for source in sources)
    reference = sum(free_longitudinal(points, *source) for source in sources)
    inside = np.sum(points**2, axis=0) <= 2.0**2 + 1e-9
    for share, record in ((0.0, plain_rms), (1 / 3, corrected_rms)):
        split = longitudinal(general, (L,) * 3, share=share).real
        record.append(rms((split - reference)[:, inside]))


def decay_power(values):
    return np.log(values[-2] / values[-1]) / np.log(sizes[-1] / sizes[-2])


assert abs(decay_power(axis_errors) - 5) < 0.1
assert abs(decay_power(plain_rms) - 3) < 0.15
assert abs(decay_power(corrected_rms) - 5) < 0.15
print(f"trap: decay power of error with 1/3 share = {decay_power(axis_errors):.3f}")
print(f"two displaced currents: decay power, k=0 to j_T = {decay_power(plain_rms):.3f}")
print(f"two displaced currents: decay power, 1/3 share = {decay_power(corrected_rms):.3f}")

# An elongated cell: the shift tensor against a square-lattice sum.
lengths = (12.0, 12.0, 24.0)
points = make_grid((40, 40, 80), lengths)
volume = np.prod(lengths)
tensor = []
for i in range(3):
    unit = np.eye(3)[i]
    split = longitudinal(gaussian_current(points, unit, omega), lengths).real
    free = free_longitudinal(origin, unit, omega)[i]
    tensor.append((free - split[i, 20, 20, 40]) * volume)
beta = (zeta(1.5, 0.25) - zeta(1.5, 0.75)) / 4**1.5
square_sum = 4 * zeta(1.5, 1.0) * beta
sheet_value = 1 - volume / lengths[0]**3 * square_sum / (4 * np.pi)
assert abs(sum(tensor) - 1) < 1e-6
assert abs(tensor[2] - sheet_value) < 1e-3
assert abs(tensor[2] - 1 / 3) > 0.1
print(f"cell 12 x 12 x 24 bohr: N_xx = {tensor[0]:.5f}, N_zz = {tensor[2]:.5f}")
print(f"N_zz from square-lattice sum = {sheet_value:.5f}; trace N = {sum(tensor):.6f}")

# Truncated kernel inside its range, in a non-cubic cell, and outside it.
lengths, cutoff = (18.0, 18.0, 24.0), 9.0
points = make_grid((60, 60, 80), lengths)
general = sum(gaussian_current(points, *source) for source in sources)
reference = sum(free_longitudinal(points, *source) for source in sources)
inside = np.sum(points**2, axis=0) <= 2.0**2 + 1e-9
split = longitudinal(general, lengths, cutoff=cutoff).real
truncated_error = np.max(np.abs((split - reference)[:, inside]))
assert truncated_error < 1e-9
split = longitudinal(trap_current, (18.0,) * 3, cutoff=cutoff).real
outside_z = 27 * spacing
outside_free = free_longitudinal(np.array([0, 0, outside_z]), moment_z, omega)[2]
outside_error = abs(split[2, 30, 30, 57] - outside_free)
assert outside_error > 1e-5
print(f"truncated kernel: R = {cutoff:.1f} bohr, cell 18 x 18 x 24 bohr")
print(f"  largest error within 2 bohr of centre = {truncated_error:.1e} a.u.")
print(f"  18 bohr cube, z = {outside_z:.1f} bohr (out of range): error = {outside_error:.2e} a.u.")

# Coarse grids in the 12 bohr cube against the finest periodic split.
coarse_errors = []
for n in (8, 10, 20):
    points = make_grid((n,) * 3, (12.0,) * 3)
    current = gaussian_current(points, moment_z, omega)
    power = np.sum(np.abs(np.fft.fftn(current, axes=(1, 2, 3)))**2, axis=0)
    index = np.indices(power.shape)
    nyquist = np.any(index == n // 2, axis=0)
    fraction = np.sum(power[nyquist]) / np.sum(power)
    stride = 40 // n
    target = fine_long[:, ::stride, ::stride, ::stride]
    error = np.max(np.abs(longitudinal(current, (12.0,) * 3).real - target))
    coarse_errors.append(error)
    print(f"h = {12 / n:.2f} bohr: Nyquist power {fraction:.2e}, j_L error {error:.2e} a.u.")
assert coarse_errors[2] < 0.1 * coarse_errors[1]

print("all tests passed")
```

It prints:

```
trap frequency omega = 1.000 hartree
total current M from wavefunction = 0.707107 a.u.
grid spacing = 0.300 bohr
largest continuity residual = 1.77e-08 a.u.
j_z at centre = 0.126987 a.u.
free-space j_L,z at centre = 0.042329 a.u.
free-space j_T,z at z = 3.0 bohr = 4.166298e-03 a.u.
free-space j_T,z at z = 5.0 bohr, M along z = 9.003163e-04 a.u.
free-space j_T,x at z = 5.0 bohr, M along x = -4.501582e-04 a.u.
N = 8 random field: untreated imaginary rms = 0.2024
N = 8 random field: untreated repeat defect = 0.0937
N = 8 random field: treated imaginary rms = 0.0e+00
N = 4: scalar modes with zero discrete gradient = 8
N = 5: scalar modes with zero discrete gradient = 1
cubic lattice sum S = 3.1082
L = 12 bohr: j_T error at centre, k=0 to j_T = 1.3640e-04 a.u.
  M/(3V) = 1.3640e-04; centre error after 1/3 share = 1.0e-15 a.u.
  error at z = 3.0 bohr: k=0 to j_T 2.1601e-04 a.u.
  same, 1/3 share 7.9607e-05; predicted 7.5911e-05 a.u.
  cell face: free j_T,z = 5.2102e-04 a.u.
  cell face: k=0 to j_T 1.1160e-03; 1/3 share 9.7958e-04 a.u.
L = 18 bohr: j_T error at centre, k=0 to j_T = 4.0415e-05 a.u.
  M/(3V) = 4.0415e-05; centre error after 1/3 share = 3.1e-16 a.u.
  error at z = 3.0 bohr: k=0 to j_T 5.0578e-05 a.u.
  same, 1/3 share 1.0163e-05; predicted 9.9965e-06 a.u.
L = 24 bohr: j_T error at centre, k=0 to j_T = 1.7050e-05 a.u.
  M/(3V) = 1.7050e-05; centre error after 1/3 share = 1.2e-16 a.u.
  error at z = 3.0 bohr: k=0 to j_T 1.9442e-05 a.u.
  same, 1/3 share 2.3922e-06; predicted 2.3722e-06 a.u.
trap: decay power of error with 1/3 share = 5.028
two displaced currents: decay power, k=0 to j_T = 3.005
two displaced currents: decay power, 1/3 share = 5.001
cell 12 x 12 x 24 bohr: N_xx = 0.71878, N_zz = -0.43757
N_zz from square-lattice sum = -0.43775; trace N = 1.000000
truncated kernel: R = 9.0 bohr, cell 18 x 18 x 24 bohr
  largest error within 2 bohr of centre = 4.5e-14 a.u.
  18 bohr cube, z = 8.1 bohr (out of range): error = 1.38e-04 a.u.
h = 1.50 bohr: Nyquist power 2.12e-01, j_L error 1.09e-02 a.u.
h = 1.20 bohr: Nyquist power 7.45e-02, j_L error 6.25e-03 a.u.
h = 0.60 bohr: Nyquist power 2.79e-06, j_L error 5.57e-05 a.u.
all tests passed
```
